# Kassel's Quantum Rate for Decomposition, Derived by Counting Quanta: verification in Python

```python
"""Kassel's quantum rate for unimolecular decomposition.

Result under test: s equal oscillators share n quanta, all distributions being
equally likely. The molecule decomposes when one critical oscillator holds at
least m quanta. If distributions are redrawn without memory at rate A, then
    k(n) = A n! (n-m+s-1)! / [(n-m)! (n+s-1)!]   for n >= m, otherwise 0.
Symbols: x = exp(-quantum/kT); f(n) = thermal population of n quanta;
omega = collision rate; k_uni = sum of omega f k/(omega+k) over n.
Energies are in eV, rates in 1/s, unless a name says otherwise.
"""
from itertools import product
from math import comb, exp, factorial, log, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.special import betainc

KB_EV = const.k / const.e


def kassel_probability(n, m, s):
    if n < m:
        return 0.0
    return (factorial(n) * factorial(n - m + s - 1)
            / (factorial(n - m) * factorial(n + s - 1)))


def enumerate_states(n, s):
    return [c for c in product(range(n + 1), repeat=s) if sum(c) == n]


def count_states(mode_quanta, top):
    """Exact number of states at each integer energy, adding mode by mode."""
    counts = [1] + [0] * top
    for q in mode_quanta:
        for e in range(q, top + 1):
            counts[e] += counts[e - q]
    return counts


def unimolecular_rate(f, k, omega):
    return float(np.sum(omega * f * k / (omega + k)))


# ---- Counting, one-to-one map and transition-state sum by enumeration ----
for s in range(2, 6):
    for n in range(0, 8):
        states = enumerate_states(n, s)
        assert len(states) == comb(n + s - 1, s - 1)
        for m in range(0, n + 2):
            good = [c for c in states if c[0] >= m]
            assert abs(len(good) / len(states)
                       - kassel_probability(n, m, s)) < 1e-14
            if m <= n:
                reduced = {(c[0] - m,) + c[1:] for c in good}
                assert reduced == set(enumerate_states(n - m, s))
                others = sum(len(enumerate_states(j, s - 1))
                             for j in range(n - m + 1))
                assert others == len(good)

# Any of three equivalent bonds, with n < 2m: three times the probability.
states = enumerate_states(7, 4)
any_bond = sum(max(c[:3]) >= 4 for c in states) / len(states)
assert abs(any_bond - 3 * kassel_probability(7, 4, 4)) < 1e-14

# The shift argument also holds for unequal modes (quanta of 2, 3 and 1 units).
unequal = [c for c in product(range(10), repeat=3)
           if 2 * c[0] + 3 * c[1] + c[2] == 9]
small_count = count_states([2, 3, 1], 9)
assert len(unequal) == small_count[9]
assert sum(c[0] >= 2 for c in unequal) == small_count[9 - 4]

# ---- Memoryless redraws: mean first-passage time from a linear solve ----
states = enumerate_states(6, 3)
safe = [c for c in states if c[0] < 3]
redraw_rate = 5.0
generator = redraw_rate * (np.full((len(safe), len(safe)), 1 / len(states))
                           - np.eye(len(safe)))
mean_times = np.linalg.solve(-generator, np.ones(len(safe)))
assert np.allclose(mean_times * redraw_rate * kassel_probability(6, 3, 3),
                   1.0, rtol=1e-10)

# ---- Classical limit and zero-point-centred form against exact counts ----
s_t, n_t, m_t = 6, 4000, 2000
big = count_states([1] * s_t, n_t)
log_ratio = log(big[n_t - m_t] / big[n_t]) - (s_t - 1) * log(1 - m_t / n_t)
first_order = s_t * (s_t - 1) * m_t / (2 * n_t * (n_t - m_t))
assert abs(log_ratio / first_order - 1) < 3e-3  # next order is about 1.4e-3
n_t, m_t = 400, 200
log_ratio = (log(big[n_t - m_t] / big[n_t])
             - (s_t - 1) * log(1 - m_t / (n_t + s_t / 2)))
second_order = -s_t * (s_t - 1) * (s_t - 2) / 24 * (
    1 / (n_t - m_t + s_t / 2) ** 2 - 1 / (n_t + s_t / 2) ** 2)
assert abs(log_ratio / second_order - 1) < 3e-3

# ---- Pressure formula against the lowest master-equation eigenvalue ----
x_t, s_t, m_t, omega_t, a_t = 0.2, 4, 6, 1.0, 100.0
c_t = count_states([1] * s_t, 60)
f_t = np.array([c_t[n] * x_t**n for n in range(61)])
f_t /= f_t.sum()
k_t = np.array([a_t * kassel_probability(n, m_t, s_t) for n in range(61)])
root = np.sqrt(f_t)
master = np.diag(omega_t + k_t) - omega_t * np.outer(root, root)
slowest = np.linalg.eigvalsh(master)[0]
steady = unimolecular_rate(f_t, k_t, omega_t)
# The steady state neglects terms of relative size k_uni/omega.
assert abs(slowest / steady - 1) < 3 * steady / omega_t

# ---- Worked example: rough regime of a trimethyl-metal precursor ----
s, m, quantum, A = 33, 21, 0.12, 1.0e15
T, pressure = 900.0, 10.0                  # K, Torr
diameter, gap = 0.55e-9, 0.02              # m
metal_u, methyl_u, bath_u = 70.0, 15.0, 28.0
precursor_u = metal_u + 3 * methyl_u
reduced_mass = (precursor_u * bath_u / (precursor_u + bath_u)
                * const.atomic_mass)
E0 = m * quantum
kT = KB_EV * T
x = exp(-quantum / kT)
nu = quantum * const.e / const.h
TOP = 300
equal_counts = count_states([1] * s, TOP)
k_n = np.array([A * kassel_probability(n, m, s) for n in range(TOP + 1)])


def populations(temperature):
    y = exp(-quantum / (KB_EV * temperature))
    return np.array([float(equal_counts[n]) * y**n * (1 - y)**s
                     for n in range(TOP + 1)])


def collision_rate(torr, temperature):
    density = torr * const.torr / (const.k * temperature)
    speed = sqrt(8 * const.k * temperature / (pi * reduced_mass))
    return density * pi * diameter**2 * speed


f_n = populations(T)
levels = np.arange(TOP + 1)
k_inf = A * exp(-E0 / kT)
assert abs(f_n.sum() - 1) < 1e-10
assert abs(np.sum(f_n * k_n) / k_inf - 1) < 1e-10
mean_all = float(np.sum(levels * f_n))
mean_react = float(np.sum(levels * f_n * k_n) / np.sum(f_n * k_n))
assert abs(mean_react - mean_all - m) < 1e-8
tail = float(f_n[m:].sum())
assert abs(tail / betainc(m, s, x) - 1) < 1e-9
tiny = 1e-6 * k_n[m]
assert abs(unimolecular_rate(f_n, k_n, tiny) / (tiny * tail) - 1) < 2e-6
huge = 1e6 * A
assert abs(unimolecular_rate(f_n, k_n, huge) / k_inf - 1) < 2e-6
for n in range(m, TOP + 1):
    assert k_n[n] > A * (1 - m / n)**(s - 1)

omega = collision_rate(pressure, T)
k_uni = unimolecular_rate(f_n, k_n, omega)
assert k_uni / omega < 1e-4

# ---- Unequal frequencies: rough 33-mode set on a grid of 0.01 eV ----
grid = 0.01
mode_groups = [(9, 37), (9, 16), (6, 9), (3, 7), (3, 2), (3, 1)]
modes = [q for number, q in mode_groups for _ in range(number)]
assert len(modes) == s
shift = 36 * 7                             # 36 quanta of the 0.07 eV stretch
assert abs(shift * grid - E0) < 1e-12
TOP_E = 1400
mode_counts = count_states(modes, TOP_E)
partition = 1.0
for q in modes:
    partition /= 1 - exp(-q * grid / kT)
f_E = np.array([float(mode_counts[e]) * exp(-e * grid / kT) / partition
                for e in range(TOP_E + 1)])
k_E = np.array([A * (mode_counts[e - shift] / mode_counts[e])
                if e >= shift else 0.0 for e in range(TOP_E + 1)])
assert abs(f_E.sum() - 1) < 1e-8
assert abs(np.sum(f_E * k_E) / k_inf - 1) < 1e-6
mean_modes = float(np.sum(np.arange(TOP_E + 1) * grid * f_E))

# ---- Other neglected effects ----
efficiency = 0.1                           # rough weak-collision efficiency
weak = unimolecular_rate(f_n, k_n, efficiency * omega)
weak_modes = unimolecular_rate(f_E, k_E, efficiency * omega)


def root_inertia(stretch):
    """Square root of the product of principal moments, methyls as points."""
    angles = np.array([0, 2 * pi / 3, 4 * pi / 3])
    lengths = np.array([stretch, 1.0, 1.0])
    pos = np.zeros((4, 3))
    pos[1:, 0] = lengths * np.cos(angles)
    pos[1:, 1] = lengths * np.sin(angles)
    mass = np.array([metal_u, methyl_u, methyl_u, methyl_u])
    pos -= mass @ pos / mass.sum()
    tensor = sum(w * (r @ r * np.eye(3) - np.outer(r, r))
                 for w, r in zip(mass, pos))
    return sqrt(np.linalg.det(tensor))


rotation_factor = root_inertia(2.0) / root_inertia(1.0)
stretch_eV = 0.07
well = E0 + stretch_eV / 2
anharm = stretch_eV / (4 * well)
v_max = int(1 / (2 * anharm) - 0.5)
q_morse = sum(exp(-(stretch_eV * v - stretch_eV * anharm * v * (v + 1)) / kT)
              for v in range(v_max + 1))
q_harmonic = 1 / (1 - exp(-stretch_eV / kT))
anharmonic_factor = (q_harmonic / q_morse)**3
wigner = 1 + (stretch_eV / kT)**2 / 24
diffusion = 0.75 * const.k * T / (reduced_mass * omega)  # hard spheres
wall_rate = pi**2 * diffusion / gap**2

# ---- Printed numbers ----
print(f"oscillators s = {s}, threshold m = {m} quanta")
print(f"quantum = {quantum:.2f} eV, threshold E0 = {E0:.2f} eV")
print(f"A = {A:.1e} 1/s, nu = {nu:.3e} 1/s, A/nu = {A/nu:.1f}")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, x = {x:.4f}")
print(f"pressure = {pressure:.0f} Torr, diameter = {diameter*1e9:.2f} nm")
print(f"masses: metal {metal_u:.0f}, methyl {methyl_u:.0f}, "
      f"bath {bath_u:.0f} u")
print(f"reduced mass = {reduced_mass/const.atomic_mass:.2f} u")
print(f"collision rate omega = {omega:.3e} 1/s")
print(f"W(30 quanta) = {equal_counts[30]:.4e}")
print(f"favourable W(9 quanta) = {equal_counts[9]:.4e}")
print(f"P(30) = {kassel_probability(30, m, s):.4e}")
print("n: k quantum, k classical, k zero-point form (1/s)")
for n in (21, 25, 30, 35, 40):
    classical = A * (1 - m / n)**(s - 1)
    centred = A * (1 - m / (n + s / 2))**(s - 1)
    print(f"  {n}: {k_n[n]:.3e}, {classical:.3e}, {centred:.3e}")
print(f"classical criterion s(s-1)m/[2n(n-m)] at n=30: "
      f"{s*(s-1)*m/(2*30*(30-m)):.1f}")
print(f"mean quanta: all {mean_all:.2f}, reacting {mean_react:.2f}")
print(f"fraction with n >= m = {tail:.3e}")
print(f"high-pressure rate = {k_inf:.3f} 1/s")
print(f"k_uni at {pressure:.0f} Torr = {k_uni:.3f} 1/s")
print(f"k_uni/omega = {k_uni/omega:.1e}")
print(f"pressure where omega = k(m): "
      f"{pressure*k_n[m]/omega:.2e} Torr")
print("Torr: k_uni/k_inf equal modes, rough 33-mode set")
for torr in (0.001, 0.01, 0.1, 1.0, 10.0, 100.0):
    w = collision_rate(torr, T)
    print(f"  {torr:g}: {unimolecular_rate(f_n, k_n, w)/k_inf:.4f}, "
          f"{unimolecular_rate(f_E, k_E, w)/k_inf:.4f}")
print(f"K: k_uni at {pressure:.0f} Torr (1/s), half-life (s)")
for temp in (800.0, 900.0, 1000.0):
    rate = unimolecular_rate(populations(temp), k_n,
                             collision_rate(pressure, temp))
    print(f"  {temp:.0f}: {rate:.3e}, {log(2)/rate:.3e}")
print("rough mode set (number x eV): "
      + ", ".join(f"{c}x{q*grid:.2f}" for c, q in mode_groups))
print(f"mean thermal energy: equal {mean_all*quantum:.3f} eV, "
      f"mode set {mean_modes:.3f} eV")
print(f"weak collisions, efficiency {efficiency}: k_uni/k_inf = "
      f"{weak/k_inf:.4f} equal, {weak_modes/k_inf:.4f} mode set")
print(f"rotation factor, one bond doubled = {rotation_factor:.2f}")
print(f"A/(3 nu x rotation factor), nu about twice thermal prefactor = "
      f"{A/nu/(3*rotation_factor):.2f}")
print(f"anharmonic factor, three stretches = {anharmonic_factor:.3f}")
print(f"Wigner tunnelling factor at 0.07 eV = {wigner:.3f}")
print(f"diffusion coefficient = {diffusion*1e4:.1f} cm2/s")
print(f"wall transport rate, {gap*100:.0f} cm gap = {wall_rate:.1f} 1/s")
print(f"wall transport / gas decomposition = {wall_rate/k_uni:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
oscillators s = 33, threshold m = 21 quanta
quantum = 0.12 eV, threshold E0 = 2.52 eV
A = 1.0e+15 1/s, nu = 2.902e+13 1/s, A/nu = 34.5
T = 900 K, kT = 0.07756 eV, x = 0.2128
pressure = 10 Torr, diameter = 0.55 nm
masses: metal 70, methyl 15, bath 28 u
reduced mass = 22.52 u
collision rate omega = 9.380e+07 1/s
W(30 quanta) = 4.5088e+17
favourable W(9 quanta) = 3.5034e+08
P(30) = 7.7702e-10
n: k quantum, k classical, k zero-point form (1/s)
  21: 3.145e+00, 0.000e+00, 3.895e+03
  25: 5.932e+03, 3.403e-11, 1.580e+05
  30: 7.770e+05, 1.853e-02, 4.475e+06
  35: 1.788e+07, 1.845e+02, 5.245e+07
  40: 1.699e+08, 4.510e+04, 3.481e+08
classical criterion s(s-1)m/[2n(n-m)] at n=30: 41.1
mean quanta: all 8.92, reacting 29.92
fraction with n >= m = 1.867e-03
high-pressure rate = 7.738 1/s
k_uni at 10 Torr = 7.404 1/s
k_uni/omega = 7.9e-08
pressure where omega = k(m): 3.35e-07 Torr
Torr: k_uni/k_inf equal modes, rough 33-mode set
  0.001: 0.1085, 0.0563
  0.01: 0.2873, 0.1804
  0.1: 0.5635, 0.4254
  1: 0.8225, 0.7220
  10: 0.9569, 0.9195
  100: 0.9936, 0.9864
K: k_uni at 10 Torr (1/s), half-life (s)
  800: 1.315e-01, 5.270e+00
  900: 7.404e+00, 9.362e-02
  1000: 1.782e+02, 3.890e-03
rough mode set (number x eV): 9x0.37, 9x0.16, 6x0.09, 3x0.07, 3x0.02, 3x0.01
mean thermal energy: equal 1.071 eV, mode set 1.050 eV
weak collisions, efficiency 0.1: k_uni/k_inf = 0.8225 equal, 0.7220 mode set
rotation factor, one bond doubled = 2.39
A/(3 nu x rotation factor), nu about twice thermal prefactor = 4.81
anharmonic factor, three stretches = 0.956
Wigner tunnelling factor at 0.07 eV = 1.034
diffusion coefficient = 26.6 cm2/s
wall transport rate, 2 cm gap = 65.6 1/s
wall transport / gas decomposition = 8.9
ALL CHECKS PASSED
```
